**Oxygen pressure and the neutral oxygen vacancy: numerical tests**

The program tests the relation ΔE_f = ½ kT ln(p₂/p₁), where E_f is the formation energy of a neutral oxygen vacancy, k the Boltzmann constant, T the fixed temperature, and p₁ and p₂ the O2 partial pressures. For 1000 K and a change from 1 atm to 1e-10 atm it gives −0.9921 eV. The first test sums the quantum levels of O2 molecules in a box, obtains pressure and chemical potential from these sums, and asserts agreement with the logarithmic law within 5e-4 eV; the sums give −0.9919 eV. The second test minimises the free energy of a closed system of 1e6 oxide sites and 1e9 gas molecules over the number of vacancies. It asserts that the ratio of vacant to filled sites follows exp(−E_f/kT) at both pressures within 0.5 percent, and the output shows this ratio rising by a factor 1.0003e5. Further assertions require a converged rotational sum and require that gas non-ideality, dissociation and pressure on the solid each stay below one thousandth of the shift. The output also lists the SiO2 example, which starts from a model formation energy of 5.0 eV, and a rough estimate for oxide in equilibrium with silicon.

## Verification by program

```python
# Result under test: at fixed temperature T the formation energy of a neutral
# oxygen vacancy in an oxide in equilibrium with O2 gas changes by
#     shift = (1/2) k T ln(p_low / p_high)
# when the O2 partial pressure goes from p_high to p_low.
# k: Boltzmann constant, h: Planck constant, m: mass of one O2 molecule,
# lam: thermal wavelength, z_int: internal partition function of O2,
# mu: chemical potential, E_f: vacancy formation energy. SI units inside.
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

k, h, eV, atm = sc.k, sc.h, sc.e, sc.atm
T = 1000.0
kT = k * T
p_high, p_low = 1.0 * atm, 1e-10 * atm
m = 32.0 * sc.atomic_mass
lam = h / math.sqrt(2 * math.pi * m * kT)
shift = 0.5 * kT * math.log(p_low / p_high)

# Internal states of O2 (rough constants): odd rotational levels only,
# threefold electronic ground state, energies counted from the lowest vibration.
theta_rot, theta_vib = 2.1, 2300.0


def internal_sum(j_max):
    j = np.arange(1, j_max + 1, 2)
    z_rot = np.sum((2 * j + 1) * np.exp(-theta_rot * j * (j + 1) / T))
    return 3.0 * z_rot / (1.0 - math.exp(-theta_vib / T))


z_int = internal_sum(201)


def mu_oxygen(p):
    """Chemical potential per O atom, zero = half a molecule at rest."""
    return -0.5 * kT * math.log(kT * z_int / (p * lam**3))


cutoff_shift = 0.5 * kT * math.log(internal_sum(201) / internal_sum(101))
assert abs(cutoff_shift) / eV < 1e-6


# Test 1: explicit sums over the levels of a cubic box. The pressure comes
# from the mean of -dE/dV, the chemical potential from differences of F in N.
def box_gas(number, volume):
    a = h**2 / (8 * m * volume**(2 / 3) * kT)
    n_max = int(math.sqrt(40.0 / a)) + 1
    z_line, e_line = 0.0, 0.0
    for start in range(1, n_max + 1, 1000000):
        n = np.arange(start, min(start + 1000000, n_max + 1), dtype=float)
        e = a * n * n
        w = np.exp(-e)
        z_line += w.sum()
        e_line += (e * w).sum()
    pressure = 2.0 * number * kT * (e_line / z_line) / volume
    ln_q = 3.0 * math.log(z_line)

    def free_energy(count):
        return -kT * (count * ln_q - math.lgamma(count + 1))

    mu = 0.5 * (free_energy(number + 1) - free_energy(number - 1))
    return pressure, mu


p_box1, mu_box1 = box_gas(1000, 1000 * kT / p_high)
p_box2, mu_box2 = box_gas(100, 100 * kT / p_low)
assert abs(p_box1 / p_high - 1) < 1e-3
assert abs(p_box2 / p_low - 1) < 1e-3
shift_box = 0.5 * (mu_box2 - mu_box1)
law_box = 0.5 * kT * math.log(p_box2 / p_box1)
# finite molecule number (100) leaves an error near kT/(4*100) = 2e-4 eV
assert abs(shift_box - law_box) / eV < 5e-4

# Test 2: closed system of oxide sites and gas; the total free energy is
# minimised over the number of vacancies, each adding half a molecule to the gas.
sites, molecules = 1.0e6, 1.0e9
E_f_test = kT * math.log(1000.0)
removal_energy = E_f_test - mu_oxygen(p_high)


def vacancy_odds(p):
    ln_q = math.log(molecules * kT / p * z_int / lam**3)

    def total(n):
        gas = molecules + n / 2
        ln_ways = gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
        return n * removal_energy / kT - ln_ways - gas * ln_q + gammaln(gas + 1)

    n_eq = brentq(lambda n: total(n + 1) - total(n - 1), 2.0, sites - 2.0)
    return n_eq / (sites - n_eq)


odds_high, odds_low = vacancy_odds(p_high), vacancy_odds(p_low)
# tolerance: finite vacancy number and slight gas enrichment, both below 1e-3
assert abs(odds_high / math.exp(-E_f_test / kT) - 1) < 5e-3
assert abs(odds_low / math.exp(-(E_f_test + shift) / kT) - 1) < 5e-3
shift_closed = -kT * math.log(odds_low / odds_high)
assert abs(shift_closed - shift) / eV < 1e-3
assert abs(shift / eV + 0.99) < 0.005

# Worked example: SiO2 film, round model energy and rough oxygen-site density.
E_high = 5.0 * eV
E_low = E_high + shift
site_density = 4.4e22
x_high = 1 / (1 + math.exp(E_high / kT))
x_low = 1 / (1 + math.exp(E_low / kT))

# Neglected effects
sigma, eps_K = 0.35e-9, 120.0


def mayer(x):
    return (math.exp(-4 * eps_K / T * (x**-12 - x**-6)) - 1) * x * x


virial = -2 * math.pi * sigma**3 * (quad(mayer, 1e-3, 2, limit=200)[0]
                                    + quad(mayer, 2, 50, limit=200)[0])
nonideal = 0.5 * virial * (p_low - p_high)
bond = 5.1 * eV
lam_atom = lam * math.sqrt(2.0)
K_diss = kT * (9 / lam_atom**3)**2 / (z_int / lam**3) * math.exp(-bond / kT)
atom_ratio = math.sqrt(K_diss / p_low)
solid_volume = 0.02e-27
solid_work = solid_volume * (p_high - p_low)
ten_kelvin = abs(0.5 * k * 10.0 * math.log(p_low / p_high))
reaction = -7.6 * eV
log_p_coex = reaction / kT / math.log(10)
E_coex = E_high + 0.5 * reaction
assert max(abs(nonideal), solid_work, kT * atom_ratio) < 1e-3 * abs(shift)

torr = sc.torr
print(f"temperature: {T:.0f} K")
print(f"high O2 pressure: {p_high/atm:.0f} atm = {p_high/torr:.0f} Torr")
print(f"low O2 pressure: {p_low/atm:.1e} atm = {p_low/torr:.1e} Torr")
print(f"k: {k:.6e} J/K")
print(f"kT: {kT/eV:.6f} eV")
print(f"ln(p_low/p_high): {math.log(p_low/p_high):.5f}")
print(f"shift of formation energy: {shift/eV:.4f} eV = {shift:.4e} J")
print(f"shift per decade of pressure: {shift/eV/10:.5f} eV")
print("-- tests")
print(f"box level sums, shift: {shift_box/eV:.4f} eV")
print(f"box pressures / ideal: {p_box1/p_high:.5f}, {p_box2/p_low:.5f}")
print(f"closed system, shift: {shift_closed/eV:.4f} eV")
print(f"closed system, odds at 1 atm: {odds_high:.4e}")
print(f"closed system, odds at 1e-10 atm: {odds_low:.4e}")
print(f"closed system, ratio of odds: {odds_low/odds_high:.4e}")
print("-- oxygen gas (rough molecular constants)")
print(f"rotational, vibrational temperature: {theta_rot}, {theta_vib:.0f} K")
print(f"thermal wavelength of O2: {lam*1e9:.5f} nm")
print(f"internal partition function: {z_int:.1f}")
print(f"mu_O at 1 atm: {mu_oxygen(p_high)/eV:.3f} eV")
print(f"mu_O at 1e-10 atm: {mu_oxygen(p_low)/eV:.3f} eV")
print(f"decrease of mu_O, rotational cutoff 101 to 201: {cutoff_shift/eV:.1e} eV")
print("-- SiO2 film example")
print(f"formation energy at 1 atm (model input): {E_high/eV:.2f} eV")
print(f"formation energy at 1e-10 atm: {E_low/eV:.3f} eV")
print(f"vacancy fraction at 1 atm: {x_high:.2e}")
print(f"vacancy fraction at 1e-10 atm: {x_low:.2e}")
print(f"oxygen site density (rough): {site_density:.1e} cm^-3")
print(f"vacancy concentration at 1 atm: {x_high*site_density:.2e} cm^-3")
print(f"vacancy concentration at 1e-10 atm: {x_low*site_density:.2e} cm^-3")
print("-- neglected effects")
print(f"Lennard-Jones size, depth/k (rough): {sigma*1e9:.2f} nm, {eps_K:.0f} K")
print(f"second virial coefficient: {virial*1e27:.4f} nm^3")
print(f"gas non-ideality, change of shift: {nonideal/eV:.1e} eV")
print(f"O2 bond energy (rough): {bond/eV:.1f} eV")
print(f"p(O)/p(O2) at 1e-10 atm: {atom_ratio:.1e}")
print(f"solid volume per vacancy (rough bound): {solid_volume*1e27:.2f} nm^3")
print(f"pressure-volume work of solid: {solid_work/eV:.1e} eV")
print(f"effect of 10 K temperature error: {ten_kelvin/eV:.4f} eV")
print(f"Si + O2 -> SiO2 free energy (rough): {reaction/eV:.1f} eV")
print(f"log10 of Si/SiO2 coexistence p(O2) in atm: {log_p_coex:.0f}")
print(f"vacancy energy at Si/SiO2 coexistence: {E_coex/eV:.1f} eV")
print("success")
```

Running it gives:

```
temperature: 1000 K
high O2 pressure: 1 atm = 760 Torr
low O2 pressure: 1.0e-10 atm = 7.6e-08 Torr
k: 1.380649e-23 J/K
kT: 0.086173 eV
ln(p_low/p_high): -23.02585
shift of formation energy: -0.9921 eV = -1.5895e-19 J
shift per decade of pressure: -0.09921 eV
-- tests
box level sums, shift: -0.9919 eV
box pressures / ideal: 1.00009, 1.00000
closed system, shift: -0.9921 eV
closed system, odds at 1 atm: 9.9950e-04
closed system, odds at 1e-10 atm: 9.9980e+01
closed system, ratio of odds: 1.0003e+05
-- oxygen gas (rough molecular constants)
rotational, vibrational temperature: 2.1, 2300 K
thermal wavelength of O2: 0.00976 nm
internal partition function: 794.4
mu_O at 1 atm: -1.098 eV
mu_O at 1e-10 atm: -2.090 eV
decrease of mu_O, rotational cutoff 101 to 201: 1.1e-11 eV
-- SiO2 film example
formation energy at 1 atm (model input): 5.00 eV
formation energy at 1e-10 atm: 4.008 eV
vacancy fraction at 1 atm: 6.33e-26
vacancy fraction at 1e-10 atm: 6.33e-21
oxygen site density (rough): 4.4e+22 cm^-3
vacancy concentration at 1 atm: 2.78e-03 cm^-3
vacancy concentration at 1e-10 atm: 2.78e+02 cm^-3
-- neglected effects
Lennard-Jones size, depth/k (rough): 0.35 nm, 120 K
second virial coefficient: 0.0380 nm^3
gas non-ideality, change of shift: -1.2e-05 eV
O2 bond energy (rough): 5.1 eV
p(O)/p(O2) at 1e-10 atm: 1.9e-05
solid volume per vacancy (rough bound): 0.02 nm^3
pressure-volume work of solid: 1.3e-05 eV
effect of 10 K temperature error: 0.0099 eV
Si + O2 -> SiO2 free energy (rough): -7.6 eV
log10 of Si/SiO2 coexistence p(O2) in atm: -38
vacancy energy at Si/SiO2 coexistence: 1.2 eV
success
```
